WORK OF SEPARATION OF A GRAIN BOUNDARY WITH SEGREGATED SOLUTE: PARAMETERS FROM FAST AND SLOW SEPARATION

1. Result

A grain boundary in Cu holds Γ atoms of Bi per unit area. The reversible work per unit area that separates it into two free surfaces is written 2γ_int. It depends on what the solute does meanwhile.

Fast separation, Γ fixed. Each surface keeps Γ/2, and

W_Γ = 2γ₀ − ∫₀^Γ [μ_b(Γ′) − μ_s(Γ′/2)] dΓ′.

Slow separation, chemical potential μ of Bi fixed. Boundary and surfaces are in equilibrium with the same μ, and

W_μ = 2γ₀ − ∫ (2Γ_s − Γ_b) dμ′, taken from −∞ to μ.

Here 2γ₀ is the work for the clean boundary, Γ_b is the excess at the boundary and Γ_s the excess on one surface. The functions μ_b and μ_s give the chemical potential at which boundary and surface hold a stated excess.

In the site model of section 2, with Δ = g_b − g_s, these become

(1) W_Γ = 2γ₀ − ΔΓ,

(2) W_μ = 2γ₀ − kT M ln[1 + (Γ/M)(e^(Δ/kT) − 1)].

In (2), Γ is the excess at the boundary before separation. A solute with Δ > 0 lowers both works and is called embrittling. For the same initial boundary W_μ ≤ W_Γ, with strict inequality if Δ ≠ 0 and 0 < Γ < M.

2. Premises and conventions

• Temperature T is the same throughout, and separation is reversible apart from the stated constraint on the solute.
• The bulk is a dilute ideal solution with atomic fraction X of Bi. The chemical potential of Cu is taken as constant, and that of Bi is μ = kT ln X, which fixes its zero.
• The boundary has M equivalent sites per unit area, and each surface has M/2. Excess is identified with occupied sites, and atoms on different sites do not interact.
• The segregation free energies per atom are g_b for the boundary and g_s for the surface, so that

μ_b(Γ) = g_b + kT ln[Γ/(M − Γ)],
μ_s(Γ_s) = g_s + kT ln[Γ_s/(M/2 − Γ_s)].

A negative g favours segregation.

3. Problem

A model grain boundary in a Cu wiring line is treated by a free-energy calculation at T = 900 K. The number of Bi atoms per area is set in the calculation and has no error. The readings below are made for this exercise and rounded as such data are.

Boundary with Γ₁ = 1.5 nm⁻²:
fast work W₁ = 2.83 J/m²
slow work V₁ = 2.46 J/m² (kept aside as a check)

Boundary with Γ₂ = 6.0 nm⁻²:
fast work W₂ = 2.49 J/m²
slow work V₂ = 2.30 J/m²
chemical potential μ₂ = −0.90 eV

Each work has a standard error s = 0.01 J/m², and μ₂ has a standard error s_μ = 0.01 eV. The errors are independent. Find 2γ₀, M, g_b and g_s with their standard errors.

4. Answer

The two fast works give

(3) Δ = (W₁ − W₂)/(Γ₂ − Γ₁),
(4) 2γ₀ = (Γ₂W₁ − Γ₁W₂)/(Γ₂ − Γ₁).

The slow work then fixes M as the root, larger than Γ₂, of

(5) M ln(1 + c/M) = (2γ₀ − V₂)/kT, with c = Γ₂(e^(Δ/kT) − 1).

The chemical potential separates the two segregation energies:

(6) g_b = μ₂ − kT ln[Γ₂/(M − Γ₂)], g_s = g_b − Δ.

The numbers, with standard errors to first order, are

2γ₀ = 2.943 ± 0.014 J/m²
Δ = 0.472 ± 0.020 eV
M = 9.15 ± 0.36 nm⁻²
g_b = -0.950 ± 0.013 eV
g_s = -1.422 ± 0.029 eV

Δ is positive by more than ten standard errors, so the solute of this model is embrittling. At Γ₂ it lowers the work by 0.453 J/m² in fast separation and by 0.643 J/m² in slow separation. The bulk in equilibrium with that boundary has X = e^(μ₂/kT) = 9.1 × 10⁻⁶.

Check. With these parameters, (2) predicts a slow work of 2.456 J/m² at Γ₁. This differs from the unused reading V₁ by less than s.

5. Proof of the two works

Let γ_b and γ_s be the boundary and surface free energies per unit area. At constant T and constant chemical potential of Cu, the Gibbs adsorption equation reads dγ = −Γ dμ for either interface. Define f = γ + μΓ. Then df = μ dΓ, so f is the free energy whose change gives the work at fixed solute content.

Fast separation takes the boundary with Γ to two surfaces with Γ/2 each:

W_Γ = 2f_s(Γ/2) − f_b(Γ).

Integration of df from the clean state gives

f_b(Γ) = γ_b(clean) + ∫₀^Γ μ_b(Γ′) dΓ′,
2f_s(Γ/2) = 2γ_s(clean) + ∫₀^Γ μ_s(Γ′/2) dΓ′.

With 2γ₀ = 2γ_s(clean) − γ_b(clean), the difference is the general fast result. In the site model

Γ′/(M − Γ′) = (Γ′/2)/(M/2 − Γ′/2),

so the logarithms cancel, the integrand is the constant Δ, and (1) follows.

In slow separation solute is exchanged with a reservoir at μ, and the work is W_μ = 2γ_s(μ) − γ_b(μ). Integration of dγ = −Γ dμ from the clean limit μ → −∞ gives the general slow result. In the site model

Γ_b = M/(1 + e^((g_b − μ)/kT)), 2Γ_s = M/(1 + e^((g_s − μ)/kT)).

The integral of each from −∞ to μ is kT M ln(1 + e^((μ − g)/kT)) with its own g. Write θ = Γ/M for the initial boundary, so that e^((μ − g_b)/kT) = θ/(1 − θ) = z, and let K = e^(Δ/kT). Then e^((μ − g_s)/kT) = zK, and the difference of the two integrals is

kT M ln[(1 + zK)/(1 + z)] = kT M ln(1 − θ + θK),

which is (2).

Order of the two works. Since f_b(Γ) = γ_b(μ) + μΓ at the initial boundary,

W_Γ − W_μ = 2[f_s(Γ/2) − μΓ/2 − γ_s(μ)].

Let Γ_s be the surface excess in equilibrium with μ, so that γ_s(μ) = f_s(Γ_s) − μΓ_s. The slope of f_s is μ_s, which increases with the excess, so f_s is strictly convex and lies above its tangent at Γ_s:

f_s(Γ/2) ≥ f_s(Γ_s) + μ(Γ/2 − Γ_s).

The bracket is therefore not negative. It vanishes if and only if Γ_s = Γ/2, which for 0 < Γ < M requires Δ = 0. The order holds for either sign of Δ.

6. Proof that the inversion has one solution

Equations (3) and (4) solve the two linear equations (1) for Γ₁ and Γ₂. Equation (5) is (2) for Γ₂, rearranged.

Let Δ > 0, so that c > 0, and put u = 1 + c/M. The left side of (5) has the derivative

d/dM [M ln(1 + c/M)] = ln u − 1 + 1/u.

This expression is zero at u = 1 and has the derivative (u − 1)/u² with respect to u. It is therefore positive for u > 1, and the left side of (5) rises steadily with M. At M = Γ₂ it equals Γ₂Δ/kT, and for M → ∞ it tends to c. Hence one root M > Γ₂ exists if and only if

Γ₂Δ < 2γ₀ − V₂ < kT c.

By (1), the left condition is V₂ < W₂. The readings satisfy both conditions.

7. Propagation of the errors

Small changes of the readings are written dW₁, dW₂, dV₂ and dμ₂. From (3) and (4),

dΔ = (dW₁ − dW₂)/(Γ₂ − Γ₁),
d(2γ₀) = (Γ₂ dW₁ − Γ₁ dW₂)/(Γ₂ − Γ₁).

Independent errors add in squares:

s(Δ) = √2 s/(Γ₂ − Γ₁),
s(2γ₀) = s √(Γ₁² + Γ₂²)/(Γ₂ − Γ₁).

For M, differentiate (5) after multiplication by kT. The derivative of kT M ln u with respect to Δ at fixed M is Γ₂K/u. This equals S = 2Γ_s, the total excess on both surfaces at μ₂. With B = kT(ln u − 1 + 1/u),

B dM = d(2γ₀) − dV₂ − S dΔ.

Inserting the first two changes gives dM = a₁ dW₁ + a₂ dW₂ + a₃ dV₂, where

a₁ = (Γ₂ − S)/[B(Γ₂ − Γ₁)],
a₂ = (S − Γ₁)/[B(Γ₂ − Γ₁)],
a₃ = −1/B.

Therefore s(M) = s √(a₁² + a₂² + a₃²). Here S = 9.14 nm⁻². A rise of one standard error in W₁, W₂ or V₂ changes M by −0.12, 0.29 or −0.17 nm⁻², respectively. The fast work at Γ₂ thus contributes most to the error of M. The three coefficients add up to zero, so an offset common to all three works shifts 2γ₀ and leaves Δ and M unchanged.

From (6), with p = kT/(M − Γ₂),

dg_b = dμ₂ + p dM, so s(g_b)² = s_μ² + p² s(M)².

For g_s the errors of g_b and Δ must not be combined as if independent, because both contain dW₁ and dW₂. Collecting terms in dg_s = dμ₂ + p dM − dΔ gives

s(g_s)² = s_μ² + s²(b₁² + b₂² + b₃²),

b₁ = p a₁ − 1/(Γ₂ − Γ₁),
b₂ = p a₂ + 1/(Γ₂ − Γ₁),
b₃ = p a₃.

For Δ > 0, K > u and hence S > Γ₂ > Γ₁. Then a₁ is negative and a₂ positive, so in b₁ and in b₂ the two terms have equal signs and reinforce each other. Treating the errors of g_b and Δ as independent would give 0.024 eV for g_s, less than the correct first-order value of 0.029 eV.